# The Low-Field Hall Factor for Power-Law Scattering in a Parabolic Band: a program that tests the result

```python
"""
Low-field Hall factor of nondegenerate electrons in a parabolic band.

Result under test: if the transport relaxation time is tau = tau0 * x**r with
x = E/kT, then the Hall coefficient is -r_H/(n e c) in Gaussian units, with
    r_H = Gamma(2r+5/2) Gamma(5/2) / Gamma(r+5/2)**2,   r > -5/4,
and acoustic phonons (r = -1/2) give r_H = 3 pi/8.

Symbols: n electron density, e elementary charge, m band mass, B magnetic
field, w = (cyclotron frequency) * tau0, K = longitudinal/transverse mass.
Numbers are evaluated in SI and printed in laboratory units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, expit

e, hbar, kB = const.e, const.hbar, const.k
pi = np.pi

# Energy grid uniform in ln x: the plain sum is then very accurate.
log_x, step = np.linspace(-50.0, 4.5, 20001, retstep=True)
x = np.exp(log_x)


def average(values):
    """Mean with weight x**(3/2) exp(-x)."""
    return step * np.sum(x**2.5 * np.exp(-x) * values) / gamma(2.5)


def hall_factor(tau, w=0.0):
    """Hall factor at any field, tau in units of tau0."""
    s1 = average(tau / (1 + (w * tau)**2))
    s2 = average(tau**2 / (1 + (w * tau)**2))
    return s2 / (s1**2 + (w * s2)**2)


def gamma_formula(r):
    return gamma(2 * r + 2.5) * gamma(2.5) / gamma(r + 2.5)**2


# ---- Boltzmann equation on an angular grid, explicit collision kernel ----
coarse_log, coarse_step = np.linspace(-45.0, 4.5, 451, retstep=True)
xc = np.exp(coarse_log)
coarse_weight = coarse_step * xc**2.5 * np.exp(-xc) / gamma(2.5)


def hall_factor_from_kernel(r, w, beta=0.6):
    """Scattering probability proportional to 1 + beta*cos(angle)."""
    cos_theta, w_theta = np.polynomial.legendre.leggauss(4)
    n_phi = 7
    index = np.arange(n_phi)
    phi = 2 * pi * index / n_phi
    sin_theta = np.sqrt(1 - cos_theta**2)
    v = np.array([np.outer(sin_theta, np.cos(phi)).ravel(),
                  np.outer(sin_theta, np.sin(phi)).ravel(),
                  np.repeat(cos_theta, n_phi)])
    solid = np.repeat(w_theta, n_phi) / (2 * n_phi)
    gap = index[:, None] - index[None, :]
    sine = np.sin(pi * gap / n_phi) + np.eye(n_phi)
    d_phi = 0.5 * (1 - 2.0 * (gap % 2)) / sine * (gap != 0)
    rotation = np.kron(np.eye(4), d_phi)
    size = solid.size
    scatter_in = (1 + beta * (v.T @ v)) * solid
    # The last term pins the density, which collisions leave undetermined.
    collision = np.eye(size) - scatter_in + np.ones((size, 1)) * solid
    # Total scattering time that gives the transport time x**r.
    tau_total = (1 - beta / 3) * xc**r
    matrices = collision + w * tau_total[:, None, None] * rotation
    sources = tau_total[:, None, None] * v[:2].T[None, :, :]
    g = np.linalg.solve(matrices, sources)
    shell = 3 * np.einsum('ia,xaj->xij', v[:2] * solid, g)
    conductivity = np.einsum('x,xij->ij', coarse_weight, shell)
    return -np.linalg.inv(conductivity)[1, 0] / w


exponents = [-0.5, 0.0, 0.5, 1.5]
kernel_values = [hall_factor_from_kernel(r, 1e-5) for r in exponents]
for r, value in zip(exponents, kernel_values):
    assert abs(value / gamma_formula(r) - 1) < 1e-6
for r in [-1.0, -0.5, 0.3, 1.5]:
    assert abs(hall_factor(x**r) / gamma_formula(r) - 1) < 1e-8
assert abs(kernel_values[0] - 3 * pi / 8) < 1e-6
# Full field dependence, at a field that is not small
assert abs(hall_factor_from_kernel(-0.5, 0.7)
           - hall_factor(x**-0.5, 0.7)) < 1e-7

# Below r = -5/4 the factor has no finite low-field limit.
growth = hall_factor(x**-1.5, 1e-6) / hall_factor(x**-1.5, 1e-3)
assert growth > 5

# ---- Approach to low field, and the high-field limit, for r = -1/2 ----
r_ac = gamma_formula(-0.5)
w_small = 1e-3
ratio = hall_factor(x**-0.5, w_small) / r_ac
quadratic = (1 - ratio) / w_small**2
cubic = (ratio - 1 + pi / 4 * w_small**2) / w_small**3
assert abs(quadratic - pi / 4) < 0.01
assert abs(cubic / (2 * np.sqrt(pi)) - 1) < 0.03  # next term is w*ln(w)
high_field = hall_factor(x**-0.5, 1e3)
assert abs(high_field - 1) < 1e-4


# ---- Ellipsoidal valleys: sum conductivity tensors, then invert ----
def valley_resistivity(valleys, field):
    bx, by, bz = field
    cross = np.array([[0, -bz, by], [bz, 0, -bx], [-by, bx, 0]])
    tau = xc**-0.5
    total = np.zeros((3, 3))
    for masses in valleys:
        matrix = np.diag(masses) - tau[:, None, None] * cross
        tensor = tau[:, None, None] * np.linalg.inv(matrix)
        total += np.einsum('x,xij->ij', coarse_weight, tensor)
    return np.linalg.inv(total / len(valleys)), cross


m_long, m_trans = 0.92, 0.19      # rough silicon valley masses
K = m_long / m_trans
b = 1e-5
rho_tilt, cross_tilt = valley_resistivity(
    [(m_trans, m_trans, m_long)], (0.48 * b, 0.6 * b, 0.64 * b))
odd_part = (rho_tilt - rho_tilt.T) / 2
assert np.max(np.abs(odd_part + r_ac * cross_tilt)) < 1e-5 * b
rho_cubic, _ = valley_resistivity(
    [(m_long, m_trans, m_trans), (m_trans, m_long, m_trans),
     (m_trans, m_trans, m_long)], (0, 0, b))
r_valleys = -(rho_cubic[1, 0] - rho_cubic[0, 1]) / (2 * b)
valley_factor = 3 * K * (K + 2) / (2 * K + 1)**2
assert abs(r_valleys / (r_ac * valley_factor) - 1) < 1e-5

# ---- Example inputs: rough values for a high-resistivity silicon film ----
T = 100.0
m = 0.30 * const.m_e
n = 1e20                          # m^-3
thickness = 20e-6
width = 5e-3                      # square sample
B = 0.020
current = 10e-6
D = 9.0 * e                       # deformation potential
density = 2330.0
sound = 9000.0
eps = 11.7 * const.epsilon_0
kT = kB * T


# ---- Acoustic phonons: golden rule with real phonon energies ----
def acoustic_rate_elastic(E, s):
    return (np.sqrt(2) * D**2 * m**1.5 * kT * np.sqrt(E)
            / (pi * hbar**4 * density * s**2))


def acoustic_rate_full(E, s):
    """Momentum-loss rate, absorption plus emission, Bose occupations."""
    k = np.sqrt(2 * m * E) / hbar
    kappa = m * s / (hbar * k)
    assert kappa < 1

    def occupation(y):
        return 1 / np.expm1(hbar * s * 2 * k * y / kT)

    # y = q/(2k); the phonon wavevector q is limited by energy conservation
    absorb = quad(lambda y: y**3 * occupation(y) * (y - kappa),
                  0, 1 + kappa, epsrel=1e-10)[0]
    emit = quad(lambda y: y**3 * (occupation(y) + 1) * (y + kappa),
                0, 1 - kappa, epsrel=1e-10)[0]
    prefactor = D**2 * m / (4 * pi * hbar**2 * density * s * k)
    return prefactor * 16 * k**3 * (absorb + emit)


for energy in [0.3 * kT, kT, 3 * kT]:
    slow = sound / 1000           # nearly elastic limit
    check = acoustic_rate_full(energy, slow)
    assert abs(check / acoustic_rate_elastic(energy, slow) - 1) < 1e-4
phonon_ratio = (acoustic_rate_full(kT, sound)
                / acoustic_rate_elastic(kT, sound))

tau0 = 1 / acoustic_rate_elastic(kT, sound)
tau_mean = tau0 * average(x**-0.5)
mu = e * tau_mean / m
R_H = -r_ac / (n * e)
V_H = abs(R_H) * current * B / thickness
sheet_resistance = 1 / (n * e * mu * thickness)
w_example = e * B / m * tau0
r_field = hall_factor(x**-0.5, w_example)

# ---- Ionized impurities: screened Born rate, one per electron ----
screen2 = eps * kT / (e**2 * n)   # screening length squared


def impurity_rate(E):
    g2 = 8 * m * E * screen2 / hbar**2
    bracket = np.log1p(g2) - g2 / (1 + g2)
    return (n * e**4 * bracket
            / (16 * pi * np.sqrt(2 * m) * eps**2 * E**1.5))


def impurity_rate_born(E):
    """Cross-section integrated over u = 1 - cos(angle)."""
    k = np.sqrt(2 * m * E) / hbar
    strength = 2 * m * e**2 / (4 * pi * eps * hbar**2)
    d = 1 / (2 * k**2 * screen2)
    integral = quad(lambda s: (np.exp(s) / (np.exp(s) + d))**2,
                    -35, np.log(2), epsrel=1e-10, limit=200)[0]
    return n * hbar * k / m * 2 * pi * strength**2 / (4 * k**4) * integral


for energy in [0.2 * kT, kT, 4 * kT]:
    assert abs(impurity_rate_born(energy) / impurity_rate(energy) - 1) < 1e-6
# Below x = 1e-8 the carriers have no weight; the floor avoids round-off.
rate_imp = impurity_rate(np.maximum(x, 1e-8) * kT)
tau_mixed = 1 / (np.sqrt(x) + rate_imp * tau0)
r_mixed = hall_factor(tau_mixed)
mu_mixed = e * tau0 * average(tau_mixed) / m
k_thermal = np.sqrt(2 * m * kT) / hbar
born_parameter = k_thermal * 4 * pi * eps * hbar**2 / (m * e**2)

# ---- Fermi statistics ----


def hall_factor_fermi(eta):
    f = expit(eta - x)
    weight = x**2.5 * f * expit(x - eta)
    tau = x**-0.5
    return (np.sum(weight * tau**2) * np.sum(weight)
            / np.sum(weight * tau)**2)


def reduced_density(eta):
    return step * np.sum(x**1.5 * expit(eta - x)) / gamma(1.5)


N_c = 2 * (m * kT / (2 * pi * hbar**2))**1.5
eta = brentq(lambda h: np.log(reduced_density(h) * N_c / n), -30, 5)
r_fermi = hall_factor_fermi(eta)
r_degenerate = hall_factor_fermi(40.0)
assert abs(r_degenerate - 1) < 0.01
assert abs(hall_factor_fermi(-25.0) - r_ac) < 1e-8

# ---- Other neglected effects ----
landau = hbar * e * B / m / kT
path = np.sqrt(2 * kT / m) * tau0
depletion = np.sqrt(2 * eps * 0.1 / (e * n))
phonon_energy = 0.060 * e         # rough intervalley phonon energy
occ_100 = 1 / np.expm1(phonon_energy / kT)
occ_300 = 1 / np.expm1(phonon_energy / (kB * 300))
nonparabolic = 0.5 * kT / e       # rough coefficient 0.5 per eV
drift_velocity = mu * current * sheet_resistance / width
kl_film = k_thermal * path
# Rough amorphous InGaZnO values: 10 cm2/Vs, 0.34 electron masses, 300 K
tau_igzo = 10e-4 * 0.34 * const.m_e / e
kl_igzo = 2 * kB * 300 * tau_igzo / hbar

# ---- Printed numbers ----
print("Hall factor: exponent r, kernel solution, gamma formula")
for r, value in zip(exponents, kernel_values):
    print(f"  r = {r:4.1f}   {value:.5f}   {gamma_formula(r):.5f}")
print(f"3 pi/8 = {3 * pi / 8:.5f}")
print(f"r=-1.5: factor grows {growth:.1f}x for w 1e-3 to 1e-6")
print(f"Quadratic field coefficient {quadratic:.4f}, pi/4 {pi / 4:.4f}")
print(f"Cubic coefficient {cubic:.3f}, 2 sqrt(pi) {2 * np.sqrt(pi):.3f}")
print(f"Factor at w = 1000: {high_field:.6f}")
print("Silicon film, rough inputs")
print(f"  temperature {T:.0f} K, kT {kT / e * 1e3:.3f} meV")
print(f"  model mass {m / const.m_e:.2f} m_e, density {n * 1e-6:.1e} cm^-3")
print(f"  thickness {thickness * 1e6:.0f} um, side {width * 1e3:.0f} mm")
print(f"  field {B * 1e3:.0f} mT, current {current * 1e6:.0f} uA")
print(f"  deformation potential {D / e:.1f} eV")
print(f"  mass density {density / 1e3:.2f} g/cm3, sound {sound * 100:.1e} cm/s")
print(f"  relative permittivity {eps / const.epsilon_0:.1f}")
print("Results of the acoustic model")
print(f"  tau at E=kT {tau0 * 1e12:.3f} ps, mean tau {tau_mean * 1e12:.3f} ps")
print(f"  drift mobility {mu * 1e4:.0f} cm2/Vs")
print(f"  Hall mobility {r_ac * mu * 1e4:.0f} cm2/Vs")
print(f"  Hall coefficient {R_H * 1e6:.4e} cm3/C")
print(f"  Hall voltage, magnitude {V_H * 1e3:.4f} mV")
print(f"  sheet resistance {sheet_resistance:.0f} ohm per square")
print(f"  apparent density if r_H=1: {n / r_ac * 1e-6:.3e} cm^-3")
print("Size of neglected effects")
print(f"  valley masses {m_long:.2f}, {m_trans:.2f} m_e; K {K:.3f}")
print(f"  valley multiplier {valley_factor:.4f}, Hall factor {r_valleys:.4f}")
print(f"  with impurities: Hall factor {r_mixed:.4f}")
print(f"  with impurities: drift mobility {mu_mixed * 1e4:.0f} cm2/Vs")
print(f"  impurity/acoustic rate at kT {impurity_rate(kT) * tau0:.4f}")
print(f"  Born parameter k*a_B {born_parameter:.3f} (should be >> 1)")
print(f"  n/N_c {n / N_c:.2e}, Fermi change of r_H {r_fermi / r_ac - 1:.1e}")
print(f"  degenerate limit, eta=40: Hall factor {r_degenerate:.5f}")
print(f"  w {w_example:.4f}, mobility*B {mu * B:.4f}")
print(f"  Hall factor at this field {r_field:.5f}")
print(f"  Landau spacing/kT {landau:.2e}")
print(f"  full/elastic phonon rate at kT {phonon_ratio:.4f}")
print(f"  60 meV phonon occupation: 100 K {occ_100:.2e}, 300 K {occ_300:.3f}")
print(f"  depletion width at 0.1 V {depletion * 1e6:.2f} um")
print(f"  mean free path at kT {path * 1e6:.3f} um")
print(f"  nonparabolicity times kT (0.5 per eV) {nonparabolic:.4f}")
print(f"  drift velocity/sound speed {drift_velocity / sound:.2e}")
print("Wavevector times mean free path at E=kT")
print(f"  silicon film {kl_film:.1f}")
print(f"  amorphous InGaZnO, 300 K, 10 cm2/Vs, 0.34 m_e: {kl_igzo:.3f}")
print("finished without a failed check")
```

Printed output:

```
Hall factor: exponent r, kernel solution, gamma formula
  r = -0.5   1.17810   1.17810
  r =  0.0   1.00000   1.00000
  r =  0.5   1.10447   1.10447
  r =  1.5   1.93282   1.93282
3 pi/8 = 1.17810
r=-1.5: factor grows 11.4x for w 1e-3 to 1e-6
Quadratic field coefficient 0.7819, pi/4 0.7854
Cubic coefficient 3.516, 2 sqrt(pi) 3.545
Factor at w = 1000: 1.000000
Silicon film, rough inputs
  temperature 100 K, kT 8.617 meV
  model mass 0.30 m_e, density 1.0e+14 cm^-3
  thickness 20 um, side 5 mm
  field 20 mT, current 10 uA
  deformation potential 9.0 eV
  mass density 2.33 g/cm3, sound 9.0e+05 cm/s
  relative permittivity 11.7
Results of the acoustic model
  tau at E=kT 3.403 ps, mean tau 2.560 ps
  drift mobility 15007 cm2/Vs
  Hall mobility 17680 cm2/Vs
  Hall coefficient -7.3531e+04 cm3/C
  Hall voltage, magnitude 0.7353 mV
  sheet resistance 2080 ohm per square
  apparent density if r_H=1: 8.488e+13 cm^-3
Size of neglected effects
  valley masses 0.92, 0.19 m_e; K 4.842
  valley multiplier 0.8707, Hall factor 1.0257
  with impurities: Hall factor 1.0694
  with impurities: drift mobility 13658 cm2/Vs
  impurity/acoustic rate at kT 0.0945
  Born parameter k*a_B 0.538 (should be >> 1)
  n/N_c 1.26e-04, Fermi change of r_H -7.6e-06
  degenerate limit, eta=40: Hall factor 1.00051
  w 0.0399, mobility*B 0.0300
  Hall factor at this field 1.17685
  Landau spacing/kT 8.96e-04
  full/elastic phonon rate at kT 0.9753
  60 meV phonon occupation: 100 K 9.47e-04, 300 K 0.109
  depletion width at 0.1 V 1.14 um
  mean free path at kT 0.342 um
  nonparabolicity times kT (0.5 per eV) 0.0043
  drift velocity/sound speed 6.94e-04
Wavevector times mean free path at E=kT
  silicon film 89.1
  amorphous InGaZnO, 300 K, 10 cm2/Vs, 0.34 m_e: 0.152
finished without a failed check
```
